# Ewald summation for cubic hafnia: why the splitting parameter drops out

**Question**

I want the electrostatic energy of cubic fluorite HfO₂, treated as point ions Hf⁴⁺ and O²⁻, per formula unit and in units of $e^2/d$, where $d$ is the Hf–O distance. Adding up $q_iq_j/r$ in growing spheres gave nonsense, so I wrote an Ewald sum. Now my total moves by a few tenths of $e^2/d$ when I change the splitting parameter $\eta$. Is the energy really independent of $\eta$? What value should I get, and how can I confirm it without trusting Ewald? I would also like to know what the number says about real hafnia.

**Answer**

The energy is independent of $\eta$ if both sums are converged. A drift of that size is what truncation can produce. I use charges in units of $e$ and lengths in units of $d$; in SI, read $e^2$ as $e^2/(4\pi\varepsilon_0)$. The zero of energy is the separated ions.

**Geometry, and why the bare sum fails**

Put Hf at the origin and O at $\pm\boldsymbol\tau$, with $\boldsymbol\tau=(a/4)(1,1,1)$, and repeat on the fcc lattice of cube edge $a$. Since $d=|\boldsymbol\tau|=\sqrt3\,a/4$,

$$a=\frac{4d}{\sqrt3}=2.3094\,d,\qquad \Omega=\frac{a^3}{4}=3.0792\,d^3 .$$

Let $\phi_i$ be the potential at ion $i$ due to all other ions. The factor ½ prevents double counting:

$$E=\tfrac12\sum_i q_i\phi_i=\tfrac12(4\phi_{\rm Hf}-2\phi_{\rm O}-2\phi_{\rm O})=2\phi_{\rm Hf}-2\phi_{\rm O}.$$

A constant added to both potentials cancels, because the cell is neutral.

All squared distances here are multiples of $d^2/3$. Not every multiple occurs, and successive radii differ on average by about $d^2/(2r)$. A shell then holds on average a number of ions proportional to $r^2\times(1/r)=r$. Each ion contributes $1/r$, so the jumps in the bare sum do not die out. For cutoff radii between $8d$ and $9.8d$ the sum wanders from $-154.9$ to $+90.5\,e^2/d$.

**The split**

Write

$$\frac1r=\frac{\operatorname{erfc}(\eta r)}r+\frac{\operatorname{erf}(\eta r)}r .$$

The second part is the potential of a unit Gaussian charge $g(s)=(\eta^3/\pi^{3/2})e^{-\eta^2s^2}$. To see this, add the potentials of its spherical shells inside and outside $r$. Integration by parts gives

$$\frac1r\int_0^r4\pi s^2g\,ds=\frac{\operatorname{erf}(\eta r)}r-\frac{2\eta}{\sqrt\pi}e^{-\eta^2r^2},\qquad \int_r^\infty4\pi s\,g\,ds=\frac{2\eta}{\sqrt\pi}e^{-\eta^2r^2}.$$

Their sum is $\operatorname{erf}(\eta r)/r$, and its value at the centre is $2\eta/\sqrt\pi$.

The short-range part is summed directly. The Gaussians form a smooth periodic density. Completing the square in the Fourier integral of $g$ gives $e^{-G^2/4\eta^2}$, so the density has coefficients

$$\rho_{\mathbf G}=\frac1\Omega S^*(\mathbf G)e^{-G^2/4\eta^2},\qquad S(\mathbf G)=\sum_jq_je^{i\mathbf G\cdot\mathbf r_j}.$$

Poisson's equation $\nabla^2\phi=-4\pi\rho$ becomes $G^2\phi_{\mathbf G}=4\pi\rho_{\mathbf G}$, hence

$$\phi_{\rm smooth}(\mathbf r)=\frac{4\pi}{\Omega}\sum_{\mathbf G\ne0}\frac{e^{-G^2/4\eta^2}}{G^2}S^*(\mathbf G)e^{i\mathbf G\cdot\mathbf r}.$$

At $\mathbf G=0$ neutrality makes the right side zero, and $\phi_0$ is free; I set it to zero. I also exclude a macroscopic field.

The smooth potential at ion $i$ includes that ion's own Gaussian, $2\eta q_i/\sqrt\pi$, which must be removed. Multiplying the potentials by $q_i/2$ and summing gives

$$E=\frac12\sum_{i,j,\mathbf R}{}^{'}q_iq_j\frac{\operatorname{erfc}(\eta r)}r+\frac{2\pi}{\Omega}\sum_{\mathbf G\ne0}\frac{|S|^2e^{-G^2/4\eta^2}}{G^2}-\frac{\eta}{\sqrt\pi}\sum_iq_i^2 .$$

Here $r=|\mathbf r_j+\mathbf R-\mathbf r_i|$, $\mathbf R$ runs over lattice vectors, and the prime omits $r=0$. For HfO₂, $\sum_iq_i^2=16+4+4=24$.

**Why $\eta$ cancels**

The mean of the short-range potential is

$$\frac1\Omega\sum_jq_j\int_0^\infty4\pi r\operatorname{erfc}(\eta r)\,dr=\frac{\pi}{\eta^2\Omega}\sum_jq_j=0 .$$

So for every $\eta$ the short-range and smooth parts together form a periodic potential with zero mean and the same point charges as sources. The difference between two such potentials has no sources. A periodic solution of Laplace's equation is constant, and zero mean makes that constant zero. The site potentials, and therefore $E$, do not depend on $\eta$.

Neutrality matters here. If you sum positive ion cores alone in a uniform compensating background, with total core charge $Q$ per cell, the mean above is $\pi Q/(\eta^2\Omega)$. Subtracting it from the potential adds $-\pi Q^2/(2\eta^2\Omega)$ to the energy. Without that term the result would depend on $\eta$ even with converged sums.

**A calculation you can do by hand**

Reciprocal vectors are $\mathbf G=(2\pi/a)(h,k,l)$, with indices all even or all odd. Then

$$S=4-2e^{i\mathbf G\cdot\boldsymbol\tau}-2e^{-i\mathbf G\cdot\boldsymbol\tau}=4-4\cos\frac{\pi(h+k+l)}2 .$$

This is 4 for odd $h+k+l$, 8 when $h+k+l$ is twice an odd number, and 0 when it is a multiple of four.

Take $\eta d=1.5$. For each distance, let $W=\frac12\sum q_iq_j$ over the pairs seen from the three ions of one cell. At $r=d$, Hf sees 8 O and each O sees 4 Hf, so $W=\frac12[8(4)(-2)+2\cdot4(-2)(4)]=-64$. The other shells follow by the same counting, and each contributes $W\operatorname{erfc}(\eta r)/r$:

| $r/d$ | $W$ | energy ($e^2/d$) |
|---|---:|---:|
| 1.0000 | −64 | −2.169271 |
| 1.1547 | 24 | 0.297342 |
| 1.6330 | 144 | 0.046913 |
| 1.9149 | −192 | −0.004878 |
| 2.0000 | 32 | 0.000353 |
| 2.3094 | 72 | 0.000030 |

For the reciprocal part, $(2\pi/a)^2=3\pi^2/(4d^2)$. A shell of $N$ vectors contributes $(2\pi/\Omega)N|S|^2e^{-G^2/4\eta^2}/G^2$:

| $hkl$ | $N$ | $S$ | energy ($e^2/d$) |
|---|---:|---:|---:|
| 111 | 8 | 4 | 0.997449 |
| 200 | 6 | 8 | 0.986008 |
| 220 | 12 | 0 | 0 |
| 311 | 24 | 4 | 0.001133 |
| 222 | 8 | 8 | 0.000608 |

The self term is $-24(1.5)/\sqrt\pi=-20.310825$. Therefore

$$E\simeq(-1.82951+1.98520-20.31083)\frac{e^2}d=-20.1551\,\frac{e^2}d .$$

To two decimals the energy is $-20.16\,e^2/d$ per HfO₂. Written as $-M(4)(2)e^2/d$, it gives $M=2.5194$.

With longer sums, the parts change greatly with $\eta$ while the total stays put (energies in $e^2/d$):

| $\eta d$ | real | reciprocal | self | total |
|---|---:|---:|---:|---:|
| 0.6 | −12.0308 | 0.0000 | −8.1243 | −20.1551 |
| 1.0 | −6.6764 | 0.0618 | −13.5406 | −20.1551 |
| 1.5 | −1.8295 | 1.9852 | −20.3108 | −20.1551 |
| 2.2 | −0.1124 | 9.7465 | −29.7892 | −20.1551 |

**Where your drift can come from**

The damping factors are $\operatorname{erfc}(x)$ with $x=\eta r$ and $e^{-x^2}$ with $x=G/2\eta$. Cut both sums at the same $x_c$, which means $r_c=x_c/\eta$ and $G_c=2\eta x_c$. Across the four values of $\eta$ in the table, the total then varies by $0.36\,e^2/d$ for $x_c=2$, by a few thousandths for $x_c=3$, and by $2\times10^{-6}$ for $x_c=4$. If you hold $r_c$ and $G_c$ fixed instead, lowering $\eta$ weakens the real-space damping and raising it weakens the reciprocal damping. Try $x_c=4$ first. If the drift remains, look at the self term and the factors of two.

**A route without Ewald**

Group the ions into neutral building blocks: one Hf with its eight O neighbours, each O counted with a quarter of its charge because four Hf share it. Cubic symmetry removes the dipole and quadrupole, and inversion removes the octupole. The block's potential falls at least as fast as $r^{-5}$, while the number of blocks in a shell of fixed thickness grows as $r^2$, so the sum converges absolutely.

Summing bare $1/r$ over blocks centred within $14a$ of the origin gives $\phi_{\rm Hf}=-3.83152$ and $\phi_{\rm O}=6.24605\,e/d$. Thus

$$E=2(-3.83152-6.24605)\frac{e^2}d=-20.15514\,\frac{e^2}d .$$

The Ewald potentials are different: $-6.55222$ and $3.52535\,e/d$. Both have shifted by $2.7207\,e/d$, for a reason that can be traced. The integral of $1/|\mathbf r-\mathbf s|$ over a large sphere of radius $L$ is $2\pi L^2-2\pi s^2/3$. For a neutral block the $L^2$ terms cancel, and outside the block the angular average of its potential is zero. The mean crystal potential in this summation is therefore

$$\bar\phi=-\frac{2\pi}{3\Omega}\sum_jq_js_j^2=-\frac{2\pi}{3(3.0792)}(-4)\frac ed=2.7207\,\frac ed .$$

Ewald sets this mean to zero. Compare energies, or potential differences, between the two methods.

**What it means for hafnia**

Take $d=0.22$ nm, a round and roughly typical value, corresponding to $a=0.508$ nm. With $e^2/(4\pi\varepsilon_0)=1.43996$ eV nm,

$$E=-20.155\times\frac{1.43996}{0.22}\ \text{eV}=-131.9\ \text{eV}=-4.848\ \text{hartree}.$$

This is not the full lattice energy, since point ions have no short-range repulsion. To size it, add a Born term: $U(r)=-C/r+B/r^n$. The condition $U'(d)=0$ gives $B/d^n=|E|/n$, and then $U''(d)=|E|(n-1)/d^2$. Because $\Omega\propto r^3$, $dr/d\Omega=r/(3\Omega)$, so the bulk modulus is

$$K=\Omega\,U''(d)\left(\frac d{3\Omega}\right)^2=\frac{|E|(n-1)}{9\Omega}.$$

With a rough $K=250$ GPa and $\Omega=0.0328$ nm³, $n\approx4.5$. The repulsion is then about $+29$ eV, or 22% of the Madelung energy.

Real hafnia is also partly covalent, so formal charges are a limiting description. At fixed $d$, multiplying all charges by an illustrative 0.7 multiplies the energy by 0.49, giving $-64.6$ eV. This shows how sensitive the point-charge term is to the assumed charges, but it is not a correction to the lattice energy: it is measured from separated ions of fractional charge rather than from Hf⁴⁺ and O²⁻, and it leaves out the covalent bonding energy gained when charge is shared. Measured from the formal ions, a rough Born–Haber estimate puts the lattice energy near $-110$ to $-115$ eV, uncertain mainly through the second electron affinity of oxygen, which is somewhat below the $-103$ eV of Madelung energy plus Born repulsion.

Nor is cubic the room-temperature phase of pure bulk hafnia, which is monoclinic; the ferroelectric films used in memory capacitors are generally assigned to a polar orthorhombic phase. To see how the electrostatic energy alone responds to structure, move neighbouring oxygen columns alternately up and down by 0.025 nm, a rough size for the tetragonal distortion. With the metal lattice and formal charges fixed, an Ewald sum over the 12-ion cube gives a change of $-1.12$ eV per HfO₂. The accompanying change in repulsion is not included. It can be of similar size and opposite sign, so this number does not establish which phase is stable. For scale, the classical harmonic vibrational energy of three ions at 300 K is $9k_BT=0.23$ eV; the quantum value is higher, because zero-point motion adds energy to the stiffer modes.

For a polar phase, the formula without a $\mathbf G=0$ term describes zero macroscopic field, as between ideal short-circuited electrodes. An unscreened slab of rigid point ions polarized along its normal has a field $-4\pi P$ and an additional energy density $(4\pi P)^2/8\pi=2\pi P^2$ in Gaussian units. In real hafnia the electronic polarizability divides both by $\varepsilon_\infty\approx4$–5. Even so, a polarization of order 0.3 C/m² would give tens of MV/cm, far above breakdown, so real films keep such a polarization only with screening charge at their surfaces or by forming domains. An ideal fluorite slab built from neutral O–Hf–O layers, with (111) surfaces, has no such term, because each layer has zero dipole along the normal.
